**Causality factors of a corroding electrode under two sine waves**

The program examines the small-amplitude limits CF2 = I(ω2±ω1)/I(2ω1) → 2 and CF3 = I(2ω2±ω1)/I(3ω1) → 3, where I(ω) is the peak current amplitude at angular frequency ω. The current is i = i_corr[exp(η/b_a) − exp(−η/b_c)], with η the potential measured from the corrosion potential, i_corr the corrosion current density, and b_a and b_c the Tafel slopes divided by ln 10. Fourier amplitudes of this full current are asserted to agree with the leading-order expressions, the Bessel-function amplitudes and the first finite-amplitude corrections. Further assertions cover unequal sine amplitudes, equal Tafel slopes, a purely resistive series element, and the quadrature sum at 3ω1 for the frequency ratio 2:5 when both sines start at zero phase. A model with a lagging surface coverage is asserted to miss the value 2 even at small amplitude, in agreement with its derived limit. For the example at 20 mV, the output shows CF2 = 1.928 and CF3 = 2.914 without frequency coincidences, and CF3 = 2.820 for the ratio 2:5 with both sines starting at zero phase. At this ratio CF3 depends on the relative phase of the sines, and other phases can shift it much further, in either direction. It also shows the effects of an upward potential drift, amplitude mismatch, series resistance with capacitance, and coverage lag, with estimates of proton depletion and reverse reactions.

## Check in Python

```python
"""Electrochemical frequency modulation: causality factors 2 and 3.

Result under test: for i = icorr*(exp(eta/ba) - exp(-eta/bc)) and
eta = U*(sin w1 t + sin w2 t), as U -> 0,
  CF2 = I(w2 +- w1)/I(2 w1) -> 2,   CF3 = I(2 w2 +- w1)/I(3 w1) -> 3.
I(w): peak amplitude of the current at w; ba, bc: Tafel slopes / ln 10.
Units: mV, uA/cm2, s, ohm cm2, uF/cm2. Frequencies are integer multiples
p, q of a base frequency, so that one record is one full period.
Amplitudes come from a Fourier transform of the full exponential current.
"""
import numpy as np
from scipy.special import iv
from scipy.constants import R, physical_constants

FARADAY = physical_constants["Faraday constant"][0]
icorr, beta_a, beta_c = 300.0, 80.0, 120.0
ba, bc = beta_a / np.log(10), beta_c / np.log(10)
U_ex, f_base = 20.0, 0.1
N = 4096
t = np.arange(N) / N                 # time as a fraction of the record
CLEAN, USUAL = (31, 73), (2, 5)      # CLEAN has no low-order coincidences


def drive(pair, U1, U2=None):
    U2 = U1 if U2 is None else U2
    p, q = pair
    return U1*np.sin(2*np.pi*p*t) + U2*np.sin(2*np.pi*q*t)


def tafel(eta, a=ba, c=bc):
    return icorr * (np.exp(eta/a) - np.exp(-eta/c))


def spectrum(current):
    return 2*np.abs(np.fft.rfft(current))/N


def factors(current, pair):
    """CF2 (difference, sum) and CF3 (2w2-w1, 2w2+w1)."""
    p, q = pair
    s = spectrum(current)
    return np.array([s[q-p]/s[2*p], s[q+p]/s[2*p],
                     s[2*q-p]/s[3*p], s[2*q+p]/s[3*p]])


def show(label, cf):
    print(f"{label}: CF2 {cf[0]:.3f} {cf[1]:.3f}, CF3 {cf[2]:.3f} {cf[3]:.3f}")


# Small-signal limit and the amplitudes of each order
p, q = CLEAN
U = 1.0
xa, xc = U/ba, U/bc
s = spectrum(tafel(drive(CLEAN, U)))
second, third = icorr*abs(xa**2-xc**2), icorr*(xa**3+xc**3)
for k in (2*p, 2*q):
    assert np.isclose(s[k], second/4, rtol=2e-3)
for k in (q-p, q+p):
    assert np.isclose(s[k], second/2, rtol=2e-3)
for k in (3*p, 3*q):
    assert np.isclose(s[k], third/24, rtol=2e-3)
for k in (2*q-p, 2*q+p, abs(2*p-q), 2*p+q):
    assert np.isclose(s[k], third/8, rtol=2e-3)
cf_small = factors(tafel(drive(CLEAN, U)), CLEAN)
assert np.allclose(cf_small, [2, 2, 3, 3], rtol=1e-3)

# Unequal amplitudes, and equal Tafel slopes
cf_uneq = factors(tafel(drive(CLEAN, 1.0, 1.5)), CLEAN)
assert np.allclose(cf_uneq, [2*1.5, 2*1.5, 3*1.5**2, 3*1.5**2], rtol=2e-3)
s_sym = spectrum(tafel(drive(CLEAN, U_ex), ba, ba))
assert max(s_sym[2*p], s_sym[q-p], s_sym[q+p]) < 1e-10*s_sym[p]


# Finite amplitude: Bessel-function amplitudes and leading corrections
def bessel_amp(m, n, U):
    a, c = U/ba, U/bc
    return 2*icorr*abs(iv(m, a)*iv(n, a) - (-1)**(m+n)*iv(m, c)*iv(n, c))


s = spectrum(tafel(drive(CLEAN, U_ex)))
for m, n in [(1, 0), (2, 0), (1, 1), (-1, 1), (3, 0), (-1, 2), (1, 2),
             (-2, 1), (2, 1), (-2, 2)]:
    assert np.isclose(s[abs(m*p+n*q)], bessel_amp(m, n, U_ex), rtol=1e-8)


def relative_corrections(U):
    a, c = U/ba, U/bc
    return (a*a+c*c)/12, 5/48*(a**5+c**5)/(a**3+c**3)


cf = factors(tafel(drive(CLEAN, 2.0)), CLEAN)
d2, d3 = relative_corrections(2.0)
assert np.isclose(1-cf[1]/2, d2, rtol=1e-2)
assert np.isclose(1-cf[3]/3, d3, rtol=1e-2)


# Series resistance and double-layer capacitance, solved by iteration
def cell_current(applied, Rs, Cdl):
    omega = 2*np.pi*f_base*np.fft.rfftfreq(N, 1/N)
    eta = applied.copy()
    for _ in range(250):
        slope = np.fft.irfft(1j*omega*np.fft.rfft(eta), N)
        current = tafel(eta) + 1e-3*Cdl*slope
        new = applied - 1e-3*Rs*current
        change = np.max(np.abs(new-eta))
        eta = new
    assert change < 1e-10
    return current


cf = factors(cell_current(drive(CLEAN, 1.0), 50.0, 0.0), CLEAN)
assert np.allclose(cf, [2, 2, 3, 3], rtol=2e-3)   # memoryless, not Tafel

# Coincidence of 2w2-2w1 with 3w1 for the frequency ratio 2:5
usual = tafel(drive(USUAL, U_ex))
s_usual = spectrum(usual)
harmonic3, intruder = bessel_amp(3, 0, U_ex), bessel_amp(-2, 2, U_ex)
assert np.isclose(s_usual[6], np.hypot(harmonic3, intruder), rtol=1e-6)

# Surface coverage that lags the potential and scales the anodic current
kappa, tau = 0.2, 0.5
H = [1/(1+2j*np.pi*f_base*k*tau) for k in USUAL]


def lagging_current(U):
    y = sum(kappa*U/ba*np.imag(h*np.exp(2j*np.pi*k*t))
            for h, k in zip(H, USUAL))
    eta = drive(USUAL, U)
    return icorr*((1+y)*np.exp(eta/ba) - np.exp(-eta/bc))


A, g = 1/ba**2 - 1/bc**2, kappa/ba**2
den = abs(A + 2*g*H[0])
lag_limit = [2*abs(A+g*(H[1]+np.conj(H[0])))/den, 2*abs(A+g*(H[0]+H[1]))/den]
for U in (1.0, 0.3):
    cf_lag_small = factors(lagging_current(U), USUAL)
    assert np.allclose(cf_lag_small[:2], lag_limit, rtol=2e-3)
assert max(lag_limit) < 1.95          # memory spoils the factor as U -> 0

# Worked example
Rs, Cdl, drift = 1.0, 50.0, 0.1
Rp = 1e3/(icorr*(1/ba+1/bc))
cf_ohm = factors(cell_current(drive(USUAL, U_ex), Rs, Cdl), USUAL)
cf_ohm0 = factors(cell_current(drive(USUAL, U_ex), Rs, 0.0), USUAL)
assert np.max(np.abs(cf_ohm-cf_ohm0)) < 1e-3
D_H, c_H, T, gap = 9e-5, 1e-3, 298.15, 0.2
depletion = 1e-6*s_usual[2]/(FARADAY*c_H*np.sqrt(2*np.pi*0.2*D_H))
reverse = np.exp(-FARADAY*gap/(R*T))
assert depletion < 0.01 and reverse < 0.01

print(f"corrosion current density: {icorr:.0f} uA/cm2 (rough)")
print(f"Tafel slopes: {beta_a:.0f}, {beta_c:.0f} mV/decade (rough)")
print(f"ba, bc: {ba:.2f}, {bc:.2f} mV")
print(f"amplitude of each sine: {U_ex:.0f} mV")
print(f"frequencies: {2*f_base:.1f}, {5*f_base:.1f} Hz")
print(f"record length: {1/f_base:.0f} s")
print(f"xa, xc: {U_ex/ba:.4f}, {U_ex/bc:.4f}")
print(f"polarization resistance: {Rp:.1f} ohm cm2")
print("CF pairs: CF2 at w2-w1, w2+w1; CF3 at 2w2-w1, 2w2+w1")
show("1 mV, no coincidence", cf_small)
xa, xc = U_ex/ba, U_ex/bc
print("Amplitudes at 20 mV in uA/cm2: leading order, full")
for name, lead, m, n in [("w1", icorr*(xa+xc), 1, 0),
                         ("2w1", icorr*(xa**2-xc**2)/4, 2, 0),
                         ("w2+-w1", icorr*(xa**2-xc**2)/2, 1, 1),
                         ("3w1", icorr*(xa**3+xc**3)/24, 3, 0),
                         ("2w2+-w1", icorr*(xa**3+xc**3)/8, 1, 2)]:
    print(f"  {name}: {lead:.3f}, {s[abs(m*p+n*q)]:.3f}")
print("No coincidence: amplitude, CF2, CF3 (corrected formulas)")
for U in (5.0, 10.0, 20.0, 30.0):
    cf = factors(tafel(drive(CLEAN, U)), CLEAN)
    d2, d3 = relative_corrections(U)
    print(f"  {U:.0f} mV: {cf[1]:.3f}, {cf[3]:.3f} ({2*(1-d2):.3f}, {3*(1-d3):.3f})")
U1pc = np.sqrt(0.12/(1/ba**2+1/bc**2))
cf = factors(tafel(drive(CLEAN, U1pc)), CLEAN)
assert np.isclose(1-cf[1]/2, 0.01, rtol=0.05)
print(f"amplitude for 1% error in CF2: {U1pc:.1f} mV")
print(f"true CF2 error there: {100*(1-cf[1]/2):.3f} %")
print("Ratio 2:5 at 20 mV, line at 3w1 in uA/cm2")
print(f"  third harmonic alone: {harmonic3:.3f}")
print(f"  2w2-2w1 alone: {intruder:.3f}")
print(f"  observed sum: {s_usual[6]:.3f}")
show("2:5, ideal cell", factors(usual, USUAL))
print(f"series resistance: {Rs:.0f} ohm cm2; capacitance: {Cdl:.0f} uF/cm2")
show("2:5, with both", cf_ohm)
print(f"potential drift: {drift:.1f} mV per record")
show("2:5, drift", factors(tafel(drive(USUAL, U_ex)+drift*(t-0.5)), USUAL))
show("2:5, U2 5% larger",
     factors(tafel(drive(USUAL, U_ex, 1.05*U_ex)), USUAL))
print(f"coverage gain: {kappa:.1f}; lag time: {tau:.1f} s (chosen)")
show("2:5, coverage lag", factors(lagging_current(U_ex), USUAL))
print(f"lag, zero-amplitude CF2: {lag_limit[0]:.3f} {lag_limit[1]:.3f}")
print(f"proton diffusivity: {D_H:.0e} cm2/s (rough); acid: {1e3*c_H:.0f} mol/L")
print(f"proton depletion swing, upper estimate: {100*depletion:.3f} %")
print(f"distance from equilibrium: {gap:.1f} V (rough); T: {T:.2f} K")
print(f"reverse/forward rate, one-electron estimate: {reverse:.1e}")
print("no test failed")
```

Running it gives:

```
corrosion current density: 300 uA/cm2 (rough)
Tafel slopes: 80, 120 mV/decade (rough)
ba, bc: 34.74, 52.12 mV
amplitude of each sine: 20 mV
frequencies: 0.2, 0.5 Hz
record length: 10 s
xa, xc: 0.5756, 0.3838
polarization resistance: 69.5 ohm cm2
CF pairs: CF2 at w2-w1, w2+w1; CF3 at 2w2-w1, 2w2+w1
1 mV, no coincidence: CF2 2.000 2.000, CF3 3.000 3.000
Amplitudes at 20 mV in uA/cm2: leading order, full
  w1: 287.823, 316.784
  2w1: 13.807, 16.109
  w2+-w1: 27.614, 31.051
  3w1: 3.091, 3.380
  2w2+-w1: 9.273, 9.847
No coincidence: amplitude, CF2, CF3 (corrected formulas)
  5 mV: 1.995, 2.994 (1.995, 2.994)
  10 mV: 1.981, 2.978 (1.980, 2.977)
  20 mV: 1.928, 2.914 (1.920, 2.910)
  30 mV: 1.853, 2.816 (1.821, 2.797)
amplitude for 1% error in CF2: 10.0 mV
true CF2 error there: 0.975 %
Ratio 2:5 at 20 mV, line at 3w1 in uA/cm2
  third harmonic alone: 3.380
  2w2-2w1 alone: 0.879
  observed sum: 3.492
2:5, ideal cell: CF2 1.927 1.927, CF3 2.820 2.820
series resistance: 1 ohm cm2; capacitance: 50 uF/cm2
2:5, with both: CF2 1.935 1.935, CF3 2.853 2.853
potential drift: 0.1 mV per record
2:5, drift: CF2 1.923 1.921, CF3 2.705 2.725
2:5, U2 5% larger: CF2 2.013 2.013, CF3 3.075 3.074
coverage gain: 0.2; lag time: 0.5 s (chosen)
2:5, coverage lag: CF2 1.707 1.750, CF3 2.408 2.429
lag, zero-amplitude CF2: 1.757 1.806
proton diffusivity: 9e-05 cm2/s (rough); acid: 1 mol/L
proton depletion swing, upper estimate: 0.031 %
distance from equilibrium: 0.2 V (rough); T: 298.15 K
reverse/forward rate, one-electron estimate: 4.2e-04
no test failed
```
